# The field scale that washes out the sharp GaAs exciton line, compared with junction fields: a numerical check

```python
"""
Result under test: the field F_I = E_b/(e a_B), which drops one exciton
binding energy E_b over one exciton Bohr radius a_B, is about 4 kV/cm for
the GaAs inputs used here and lies far below the peak field of a p-n junction
doped near 1e17 cm^-3.
Symbols: mu = reduced mass / free electron mass, eps = relative permittivity,
C = e^2/(4 pi eps0 eps), Gamma = full width of the field-broadened 1s level.
Internal units: eV, nm, V; 1 V/nm = 1e4 kV/cm; 1 cm^-3 = 1e-21 nm^-3.
GaAs inputs are rough typical values. Using the heavy-hole mass alone probably
makes F_I too high: the measured E_b of about 4.2 meV gives about 3 kV/cm.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal, lu_factor, lu_solve, solve_banded
from scipy.optimize import brentq, minimize_scalar

HB2_M = sc.hbar**2 / sc.m_e / sc.e * 1e18             # hbar^2/m0, eV nm^2
COULOMB = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9     # e^2/(4 pi eps0), eV nm
E_EPS0 = sc.e / sc.epsilon_0 * 1e9                    # e/eps0, V nm
HBAR_MEV_PS = sc.hbar / sc.e * 1e15                   # hbar, meV ps
KVCM = 1e4
CM3 = 1e-21

m_e, m_h, m_lh = 0.067, 0.45, 0.08
eps, eps_inf = 12.9, 10.9
gap, temperature = 1.42, 300.0
phonon_mev, breakdown_kvcm = 36.0, 400.0
kT = sc.k * temperature / sc.e


def reduced(m1, m2):
    return m1 * m2 / (m1 + m2)


def exciton(mu, eps_r):
    """Closed formulas: binding energy (eV), Bohr radius (nm), F_I (V/nm)."""
    c = COULOMB / eps_r
    radius = HB2_M / (mu * c)
    return c / (2 * radius), radius, mu**2 * c**3 / (2 * HB2_M**2)


def exciton_numeric(mu, eps_r, h=0.1, rmax=350.0):
    """Diagonalize the radial equation; read the radius off the decay."""
    r = np.arange(1, int(rmax / h)) * h
    kin = HB2_M / (2 * mu * h**2)
    energy, u = eigh_tridiagonal(2 * kin - COULOMB / eps_r / r,
                                 -kin * np.ones(len(r) - 1),
                                 select='i', select_range=(0, 0))
    psi = np.abs(u[:, 0]) / r
    i, j = np.searchsorted(r, [5.0, 25.0])
    return -energy[0], (r[j] - r[i]) / np.log(psi[i] / psi[j])


# ---- exciton scale: formulas against diagonalization
mu = reduced(m_e, m_h)
mu_lh = reduced(m_e, m_lh)
for mass, perm in ((mu, eps), (mu_lh, eps), (mu, eps_inf)):
    eb_f, a_f, field_f = exciton(mass, perm)
    eb_n, a_n = exciton_numeric(mass, perm)
    assert abs(eb_n / eb_f - 1) < 1e-3
    assert abs(a_n / a_f - 1) < 1e-3
    assert abs(eb_n / a_n / field_f - 1) < 2e-3
E_b, a_B, F_I = exciton(mu, eps)
eb_num, a_num = exciton_numeric(mu, eps)
C = COULOMB / eps
coulomb_field = C / a_B**2
assert abs(coulomb_field / (2 * eb_num / a_num) - 1) < 2e-3
assert 3.5 < F_I * KVCM < 4.5

# ---- top of the barrier on the downhill axis at F_I/8
F_saddle = F_I / 8
top = minimize_scalar(lambda z: C / z + F_saddle * z,
                      bounds=(1.0, 500.0), method='bounded')
assert abs(top.fun / eb_num - 1) < 2e-3


# ---- width of the 1s level by complex rotation in parabolic coordinates
def resonances(size, angle, fields):
    """Follow the 1s resonance; energies in C/a_B, fields in C/(e a_B^2)."""
    n = np.arange(size + 2)
    x = np.diag(2.0 * n + 1) - np.diag(n[1:], 1) - np.diag(n[1:], -1)
    x2 = (x @ x)[:size, :size]
    x = x[:size, :size]
    kinetic = np.diag(n[:size] + 0.5) - x / 4
    one = np.eye(size)
    c = np.exp(1j * angle)
    a0 = (np.kron(kinetic, one) + np.kron(one, kinetic)) / c - np.eye(size**2)
    stark = c**2 / 4 * (np.kron(x2, one) - np.kron(one, x2))
    b = c / 2 * (np.kron(x, one) + np.kron(one, x))
    vec = np.zeros(size**2, complex)
    vec[0] = 1.0
    energy, out = -0.5 + 0j, []
    for f in fields:
        a = a0 + f * stark
        lu = lu_factor(a - energy * b)
        for _ in range(30):
            vec = lu_solve(lu, b @ vec)
            vec /= np.linalg.norm(vec)
        energy = (vec @ a @ vec) / (vec @ b @ vec)
        out.append(energy)
    return np.array(out)


path = 0.0125 * np.arange(1, 41)
res = resonances(22, 0.55, path)
res_check = resonances(19, 0.65, path)
gamma = -2 * res.imag
gamma_check = -2 * res_check.imag
assert np.max(np.abs(gamma_check[3:] / gamma[3:] - 1)) < 5e-3
assert np.max(np.abs(res - res_check)) < 1e-3
# weak-field shift and weak-field tunnelling limit as outside checks
assert abs((res[0].real + 0.5) / (-2.25 * path[0]**2) - 1) < 0.01
ratio = gamma / (4 / path * np.exp(-2 / (3 * path)))
limit = ratio[2] - path[2] * (ratio[3] - ratio[2]) / (path[3] - path[2])
assert abs(limit - 1) < 0.05
width_mev = gamma * 2 * E_b * 1e3
assert width_mev[-1] > E_b * 1e3


# ---- p-n junction
def band_density(mass):
    """Effective density of states, nm^-3."""
    return 2 * (mass * kT / (2 * np.pi * HB2_M))**1.5


dos = quad(lambda s: 2 * s**2 * np.exp(-s**2), 0, 12)[0]
dos *= (2 * m_e * kT / HB2_M)**1.5 / (2 * np.pi**2)
N_c, N_v = band_density(m_e), band_density(m_h)
assert abs(dos / N_c - 1) < 1e-6
n_i = np.sqrt(N_c * N_v) * np.exp(-gap / (2 * kT))


def depletion(doping):
    """Built-in voltage, peak field and total width, equal doping."""
    v = 2 * kT * np.log(doping / n_i)
    peak = np.sqrt(E_EPS0 / eps * doping * v)
    return v, peak, 2 * v / peak


def poisson(doping, half, m=1000):
    """Newton solution with mobile carriers on both sides."""
    h = half / m
    x = (np.arange(2 * m) - m + 0.5) * h
    fixed = np.sign(x) * doping
    bulk = kT * np.arcsinh(doping / (2 * n_i))
    psi = np.sign(x) * bulk
    q = E_EPS0 / eps
    for _ in range(300):
        full = np.concatenate(([-bulk], psi, [bulk]))
        resid = np.diff(full, 2) / h**2
        resid += q * (fixed - 2 * n_i * np.sinh(psi / kT))
        band = np.full((3, 2 * m), 1 / h**2)
        band[1] = -2 / h**2 - q * 2 * n_i * np.cosh(psi / kT) / kT
        step = np.clip(solve_banded((1, 1), band, -resid), -0.5, 0.5)
        psi = psi + step
        if np.max(np.abs(step)) < 1e-10:
            break
    assert np.max(np.abs(step)) < 1e-9
    return x, psi, np.diff(psi) / h, bulk


N_hi, N_lo = 1e17 * CM3, 1e15 * CM3
V_hi, F_hi, W_hi = depletion(N_hi)
V_lo, F_lo, W_lo = depletion(N_lo)
x, psi, field, bulk = poisson(N_hi, 250.0)
F_full = field.max()
F_full_lo = poisson(N_lo, 2500.0)[2].max()
for f_num, f_dep, v in ((F_full, F_hi, V_hi), (F_full_lo, F_lo, V_lo)):
    assert abs(f_num / f_dep - 1) < 0.04
    assert abs(f_num / (f_dep * np.sqrt(1 - 2 * kT / v)) - 1) < 0.005
assert F_full > 20 * F_I
wide = np.sum(field > F_I) * (x[1] - x[0])

# ---- sizes of neglected effects
debye = np.sqrt(eps * kT / (E_EPS0 * N_hi))
i, j = np.searchsorted(x, [160.0, 190.0])
tail = (x[j] - x[i]) / np.log((bulk - psi[i]) / (bulk - psi[j]))
assert abs(tail / debye - 1) < 0.02
field_change = E_EPS0 * N_hi / eps * a_B
k_mid = np.searchsorted(x, 40.0)
slope = (field[k_mid] - field[k_mid + 40]) / (x[k_mid + 40] - x[k_mid])
assert abs(slope * a_B / field_change - 1) < 0.02


def fermi_density(eta):
    """Fermi-Dirac electron density divided by N_c."""
    value = quad(lambda s: 2 * s**2 / (np.exp(s**2 - eta) + 1), 0, 12)[0]
    return 2 / np.sqrt(np.pi) * value


eta = brentq(lambda t: fermi_density(t) - N_hi / N_c, -8, 3)
degeneracy_mev = 1e3 * kT * (eta - np.log(N_hi / N_c))
# two-band tunnelling exponent, both bands given the electron mass, for a
# uniform field equal to the depletion-formula peak; at zero bias the bands do
# not overlap in energy, so this tunnelling needs a reverse bias
kappa = quad(lambda t: np.sqrt(2 * m_e / HB2_M * t * (1 - t / gap)), 0, gap)[0]
exponent = 2 * kappa / F_hi
closed = np.pi * np.sqrt(2 * m_e / HB2_M) * gap**1.5 / (4 * F_hi)
assert abs(exponent / closed - 1) < 1e-6

print(f"electron, hole, light-hole mass (m0): {m_e}, {m_h}, {m_lh}")
print(f"static, high-frequency permittivity: {eps}, {eps_inf}")
print(f"gap: {gap} eV; temperature: {temperature:.0f} K")
print(f"reduced mass: {mu:.4f} m0")
print(f"C = e^2/(4 pi eps0 eps): {C:.4f} eV nm")
print(f"hbar^2/m0: {HB2_M:.5f} eV nm^2")
print(f"binding energy, formula: {E_b*1e3:.3f} meV")
print(f"binding energy, diagonalization: {eb_num*1e3:.3f} meV")
print(f"Bohr radius, formula: {a_B:.3f} nm")
print(f"Bohr radius, diagonalization: {a_num:.3f} nm")
print(f"F_I: {F_I*KVCM:.2f} kV/cm = {F_I*1e9:.3g} V/m")
print(f"Coulomb field at a_B: {coulomb_field*KVCM:.2f} kV/cm")
print(f"barrier top meets level at F_I/8: {F_saddle*KVCM:.3f} kV/cm")
print("F/F_I, field (kV/cm), width (meV), ionization time (ps):")
for k in (3, 4, 9, 19, 39):
    print(f"  {2*path[k]:.3f}, {2*path[k]*F_I*KVCM:.3f}, "
          f"{width_mev[k]:.3g}, {HBAR_MEV_PS/width_mev[k]:.3g}")
print(f"width at F_I / binding energy: {width_mev[-1]/(E_b*1e3):.2f}")
print(f"N_c, N_v: {N_c/CM3:.3g}, {N_v/CM3:.3g} cm^-3")
print(f"intrinsic density: {n_i/CM3:.3g} cm^-3")
print(f"kT: {kT*1e3:.2f} meV; kT/E_b: {kT/E_b:.2f}")
print(f"temperature at which kT = E_b: {E_b*sc.e/sc.k:.1f} K")
for n, v, f, w, g in ((N_hi, V_hi, F_hi, W_hi, F_full),
                      (N_lo, V_lo, F_lo, W_lo, F_full_lo)):
    print(f"doping on each side: {n/CM3:.0e} cm^-3")
    print(f"  built-in voltage: {v:.3f} V; depletion width: {w:.0f} nm")
    print(f"  peak field, depletion formula: {f*KVCM:.1f} kV/cm")
    print(f"  peak field, full Poisson: {g*KVCM:.1f} kV/cm")
    print(f"  full Poisson peak / F_I: {g/F_I:.1f}")
print(f"width with field above F_I, 1e17 case: {wide:.0f} nm")
print(f"F_I with light hole: {exciton(mu_lh, eps)[2]*KVCM:.2f} kV/cm")
print("F_I with high-frequency permittivity: "
      f"{exciton(mu, eps_inf)[2]*KVCM:.2f} kV/cm")
print(f"LO phonon energy (rough input): {phonon_mev:.0f} meV; "
      f"/E_b: {phonon_mev/(E_b*1e3):.1f}")
print(f"Debye length at 1e17 cm^-3: {debye:.1f} nm; /a_B: {debye/a_B:.2f}")
print(f"junction field change over a_B: {field_change*KVCM:.1f} kV/cm")
print(f"doping/N_c: {N_hi/N_c:.3f}; "
      f"Fermi-level shift by degeneracy: {degeneracy_mev:.2f} meV")
print(f"tunnelling exponent, uniform depletion-formula peak field: {exponent:.0f}")
print(f"avalanche field (rough input): {breakdown_kvcm:.0f} kV/cm; "
      f"/peak: {breakdown_kvcm/(F_full*KVCM):.1f}")
print("verified")
```

Running it gives:

```
electron, hole, light-hole mass (m0): 0.067, 0.45, 0.08
static, high-frequency permittivity: 12.9, 10.9
gap: 1.42 eV; temperature: 300 K
reduced mass: 0.0583 m0
C = e^2/(4 pi eps0 eps): 0.1116 eV nm
hbar^2/m0: 0.07620 eV nm^2
binding energy, formula: 4.768 meV
binding energy, diagonalization: 4.768 meV
Bohr radius, formula: 11.706 nm
Bohr radius, diagonalization: 11.706 nm
F_I: 4.07 kV/cm = 4.07e+05 V/m
Coulomb field at a_B: 8.15 kV/cm
barrier top meets level at F_I/8: 0.509 kV/cm
F/F_I, field (kV/cm), width (meV), ionization time (ps):
  0.100, 0.407, 0.000736, 894
  0.125, 0.509, 0.00708, 93
  0.250, 1.018, 0.328, 2
  0.500, 2.037, 1.81, 0.364
  1.000, 4.073, 5.34, 0.123
width at F_I / binding energy: 1.12
N_c, N_v: 4.35e+17, 7.58e+18 cm^-3
intrinsic density: 2.15e+06 cm^-3
kT: 25.85 meV; kT/E_b: 5.42
temperature at which kT = E_b: 55.3 K
doping on each side: 1e+17 cm^-3
  built-in voltage: 1.270 V; depletion width: 190 nm
  peak field, depletion formula: 133.5 kV/cm
  peak field, full Poisson: 130.7 kV/cm
  full Poisson peak / F_I: 32.1
doping on each side: 1e+15 cm^-3
  built-in voltage: 1.032 V; depletion width: 1715 nm
  peak field, depletion formula: 12.0 kV/cm
  peak field, full Poisson: 11.7 kV/cm
  full Poisson peak / F_I: 2.9
width with field above F_I, 1e17 case: 215 nm
F_I with light hole: 1.59 kV/cm
F_I with high-frequency permittivity: 6.75 kV/cm
LO phonon energy (rough input): 36 meV; /E_b: 7.6
Debye length at 1e17 cm^-3: 13.6 nm; /a_B: 1.16
junction field change over a_B: 16.4 kV/cm
doping/N_c: 0.230; Fermi-level shift by degeneracy: 2.09 meV
tunnelling exponent, uniform depletion-formula peak field: 132
avalanche field (rough input): 400 kV/cm; /peak: 3.1
verified
```
